Appendix A. Generalised and range-dependent adiabatic connection

A.1 Premises and definitions

Hartree atomic units are used, with lengths in bohr and energies in hartree. The system consists of N ≥ 2 non-relativistic electrons with kinetic energy operator T̂ = −½ Σ_i ∇_i². Wavefunctions are normalised, antisymmetric and of finite kinetic energy, and Ψ → n means that Ψ has the spin-summed density n(r). Distances are written u = |r − r′| and u_ij = |r_i − r_j|. Integrals over r and r′ extend over all space. The derivation rests on three premises.

(P1) The density n is held fixed. It is the density of at least one wavefunction, and its Hartree energy is finite.

(P2) A path is a family of pair potentials w_λ(u), 0 ≤ λ ≤ 1, with w_0 = 0 and w_1 = 1/u. It is continuously differentiable in λ for each u > 0, and with constants A and B it satisfies

0 ≤ w_λ(u) ≤ 1/u,   |∂w_λ/∂λ| ≤ A + B/u.   (1)

The interaction operator is Ŵ_λ = Σ_(i<j) w_λ(u_ij).

(P3) For each interaction considered, the constrained minimum

F_λ[n] = min_(Ψ→n) ⟨Ψ| T̂ + Ŵ_λ |Ψ⟩   (2)

is attained. A minimiser is denoted Ψ_λ; if there are several, any one may be taken.

The end points of (2) define the non-interacting kinetic energy T_s = F_0 and the Coulomb functional F = F_1. The Hartree-exchange-correlation, Hartree and exchange-correlation energies are defined by

E_Hxc = F − T_s,   E_H = ½ ∫∫ n(r) n(r′)/u dr dr′,   E_xc = E_Hxc − E_H.   (3)

A.2 Bounds along the path

Hardy's inequality in three dimensions states that ∫ |f|²/|r − r₀|² dr ≤ 4 ∫ |∇f|² dr for a square-integrable f with square-integrable gradient. Apply it to Ψ as a function of r_i, with r₀ = r_j. By antisymmetry, the integral of |∇_i Ψ|² over all coordinates is 2⟨T̂⟩/N for each electron. Summing over the N(N − 1)/2 pairs gives

⟨ Σ_(i<j) 1/u_ij² ⟩ ≤ 4(N − 1) ⟨T̂⟩.   (4)

The Cauchy–Schwarz inequality, applied to the sum over pairs and the expectation value together, turns this into

⟨ Σ_(i<j) 1/u_ij ⟩ ≤ (N − 1) √(2N⟨T̂⟩).   (5)

With (P1), this shows that F is finite. Since w_λ ≥ 0, the kinetic energy of Ψ_λ does not exceed F_λ. Since w_λ ≤ 1/u, using Ψ_1 as a trial function in (2) shows that F_λ does not exceed F. Hence

⟨Ψ_λ| T̂ |Ψ_λ⟩ ≤ F_λ ≤ F.   (6)

By (1), (5) and (6), the expectation value of ∂Ŵ_λ/∂λ, taken at any point of the path and in any of the minimisers, is bounded in magnitude by the single constant

L = A N(N − 1)/2 + B (N − 1) √(2NF).

A.3 The connection for a general path

The minimisers at two points λ and λ′ have the same density, so each is an admissible trial function for the other's minimisation. Inserting Ψ_λ in the search at λ′ gives an upper bound on F_λ′ − F_λ, and inserting Ψ_λ′ in the search at λ gives a lower bound. The kinetic energy cancels in each:

⟨Ψ_λ′| Ŵ_λ′ − Ŵ_λ |Ψ_λ′⟩ ≤ F_λ′ − F_λ ≤ ⟨Ψ_λ| Ŵ_λ′ − Ŵ_λ |Ψ_λ⟩.   (7)

Writing Ŵ_λ′ − Ŵ_λ as the integral of its derivative shows that both outer members are at most L|λ′ − λ| in magnitude. Thus F_λ is Lipschitz continuous in λ and therefore absolutely continuous. By Lebesgue's theorem it is differentiable almost everywhere and equals the integral of its derivative up to a constant.

Let λ be an interior point at which the derivative exists. Keep Ψ_λ fixed and form

g(λ′) = ⟨Ψ_λ| T̂ + Ŵ_λ′ |Ψ_λ⟩ − F_λ′.

By (2), g is non-negative, and it vanishes at λ′ = λ. It has a minimum there, so its derivative is zero. The first term may be differentiated under the expectation value by dominated convergence, the dominating function being supplied by (1) and (5). Therefore

dF_λ/dλ = ⟨Ψ_λ| ∂Ŵ_λ/∂λ |Ψ_λ⟩.   (8)

Integration between two points λ₁ and λ₂ gives

F_λ₂ − F_λ₁ = ∫_λ₁^λ₂ ⟨Ψ_λ| ∂Ŵ_λ/∂λ |Ψ_λ⟩ dλ.   (9)

The argument for (9) applies on any finite parameter interval on which the differentiability and the bounds (1) hold, whatever the potentials at its ends. For the whole path of (P2), the definition (3) gives the generalised adiabatic connection,

E_Hxc[n] = ∫_0^1 ⟨Ψ_λ| Σ_(i<j) ∂w_λ(u_ij)/∂λ |Ψ_λ⟩ dλ.   (10)

The left side is defined without reference to a path, so the integral has the same value for all paths that satisfy the premises. It includes the kinetic energy difference ⟨Ψ_1|T̂|Ψ_1⟩ − T_s, although the integrand contains no kinetic operator. The linear path w_λ = λ/u satisfies (P2) with A = 0 and B = 1, and its integrand is the Coulomb repulsion in the state Ψ_λ.

A.4 The exchange-correlation hole

Define the pair density, normalised to N(N − 1), by

P_λ(r,r′) = N(N − 1) Σ_spins ∫ |Ψ_λ(r, r′, r_3, …, r_N)|² dr_3 … dr_N.   (11)

All pairs contribute equally to the expectation value of a pair operator, so for a function f of the distance

⟨Ψ_λ| Σ_(i<j) f(u_ij) |Ψ_λ⟩ = ½ ∫∫ P_λ(r,r′) f(u) dr dr′.   (12)

Where n(r) > 0, the exchange-correlation hole is defined by

P_λ(r,r′) = n(r) [ n(r′) + n_xc^λ(r,r′) ].   (13)

Integrating (11) over r′ gives (N − 1) n(r), while n(r′) integrates to N. At every point of the path the hole therefore obeys the sum rule

∫ n_xc^λ(r,r′) dr′ = −1.   (14)

Insert (12) and (13) in (10), with f = ∂w_λ/∂λ. The product n(r) n(r′) does not depend on λ. Fubini's theorem, applicable by (1) and (P1), allows the λ integral in this term to be done first; it gives w_1 − w_0 = 1/u, and the term equals E_H. What remains is

E_xc[n] = ½ ∫_0^1 dλ ∫∫ n(r) n_xc^λ(r,r′) ∂w_λ(u)/∂λ dr dr′.   (15)

A.5 The error-function path

Take as parameter an inverse length μ ≥ 0, written as a superscript, and set

w^μ(u) = erf(μu)/u,   ∂w^μ/∂μ = (2/√π) exp(−μ²u²).   (16)

The derivative follows from erf x = (2/√π) ∫_0^x exp(−t²) dt. The potential vanishes at μ = 0 and tends to 1/u as μ → ∞. It is called the long-range (lr) interaction, and the remainder 1/u − w^μ = erfc(μu)/u the short-range (sr) interaction. The bounds (1) hold with A = 2/√π and B = 0, so (9) applies on every finite interval of μ. With ν as the running parameter, the steps of Section A.4 give

F^μ − T_s = E_H^(lr,μ) + ∫_0^μ U(ν) dν,   (17)

U(ν) = π^(−1/2) ∫∫ n(r) n_xc^ν(r,r′) exp(−ν²u²) dr dr′.   (18)

Here E_H^(lr,μ) is the Hartree energy of (3) with w^μ in place of 1/u. The prefactor in (18) is the product of the ½ in (12) and the 2/√π in (16).

The Coulomb end lies at infinite μ, so the limit of F^μ has to be established. Inequality (7) holds for any two interactions, because it uses no differentiability. Let Ψ^∞ be the Coulomb minimiser and Ŵ_sr^μ = Σ_(i<j) erfc(μu_ij)/u_ij. Then

⟨Ψ^∞| Ŵ_sr^μ |Ψ^∞⟩ ≤ F − F^μ ≤ ⟨Ψ^μ| Ŵ_sr^μ |Ψ^μ⟩.   (19)

For x > 0, inserting the factor t/x ≥ 1 in the defining integral gives

erfc x ≤ (2/√π) ∫_x^∞ (t/x) exp(−t²) dt = exp(−x²)/(x√π) ≤ 1/(x√π).

Hence erfc(μu)/u ≤ 1/(√π μu²). Combining this with (4), (6) and (19) yields

0 ≤ F − F^μ ≤ 4(N − 1)F/(√π μ),   (20)

so F^μ → F. Also E_H^(lr,μ) → E_H, by monotone convergence. The limit of (17) is therefore

E_xc[n] = π^(−1/2) ∫_0^∞ dν ∫∫ n(r) n_xc^ν(r,r′) exp(−ν²u²) dr dr′.   (21)

In this range-dependent connection, the hole at parameter ν belongs to the system with interaction erf(νu)/u and density n. It is sampled with a Gaussian weight that falls to 1/e at the distance u = 1/ν.

A.6 The short-range complement

The short-range complement functional is defined as the part of F that is missing from F^μ:

Ē_Hxc^(sr,μ)[n] = F[n] − F^μ[n].   (22)

In an external potential v, the Levy–Lieb variational principle gives the electronic ground-state energy E₀ as the infimum over densities of F[n] + ∫ v n dr. Take the premises to hold for each density in this search, and substitute (22) and (2). The complement and the potential term are the same for all wavefunctions of a given density, so the searches over n and over Ψ → n merge into one:

E₀ = inf_Ψ { ⟨Ψ| T̂ + Ŵ^μ |Ψ⟩ + ∫ v n_Ψ dr + Ē_Hxc^(sr,μ)[n_Ψ] },   (23)

where n_Ψ is the density of Ψ. The complement is thus the density functional that restores the Coulomb ground-state energy when the wavefunction carries the long-range interaction.

Its exchange-correlation part Ē_xc^(sr,μ) is obtained by removing the short-range Hartree energy E_H^(sr,μ) = E_H − E_H^(lr,μ). Subtracting (17) from F − T_s = E_H + E_xc and using (21) gives

Ē_xc^(sr,μ)[n] = π^(−1/2) ∫_μ^∞ dν ∫∫ n(r) n_xc^ν(r,r′) exp(−ν²u²) dr dr′.   (24)

The segment of the path from μ to infinity is therefore the short-range complement exchange-correlation functional. It equals E_xc at μ = 0, tends to zero as μ → ∞, and has the derivative −U(μ) almost everywhere.

If the density has a finite second moment Q = ∫ n(r) |r|² dr, the sum rule fixes the behaviour at small μ. Equations (13), (14) and (18) give

U(ν) + N/√π = π^(−1/2) ∫∫ [ n(r) n(r′) − P^ν(r,r′) ] [ 1 − exp(−ν²u²) ] dr dr′.

The last bracket lies between 0 and 2ν²(|r|² + |r′|²). The integral with n(r) n(r′) thus lies between 0 and 4NQν², and that with P^ν between 0 and 4(N − 1)Qν². Their difference is of order ν², and integration from 0 to μ gives

Ē_xc^(sr,μ) = E_xc + Nμ/√π + O(μ³).   (25)

To separate exchange from correlation, suppose further that the minimiser at zero interaction is a single determinant Φ. Its hole is the exchange hole n_x, and the correlation hole is n_c^ν = n_xc^ν − n_x. Accordingly U = U_x + U_c, and E_xc = E_x + E_c. Since n_x does not depend on ν, its parameter integral can be done with (16):

E_x^(sr,μ) = ∫_μ^∞ U_x dν = ½ ∫∫ n(r) n_x(r,r′) erfc(μu)/u dr dr′.   (26)

The segment from 0 to μ gives E_x^(lr,μ), with erf in place of erfc. By (12) and (13), ⟨Φ|T̂ + Ŵ^μ|Φ⟩ = T_s + E_H^(lr,μ) + E_x^(lr,μ). Comparison with (17) and (24) leaves

E_c^(lr,μ) = F^μ − ⟨Φ|T̂ + Ŵ^μ|Φ⟩ = ∫_0^μ U_c dν,
Ē_c^(sr,μ) = E_c − E_c^(lr,μ) = ∫_μ^∞ U_c dν.   (27)

The long-range correlation energy is non-positive, because Φ is a trial function for F^μ.

A.7 Illustration: a model of H₂ at equilibrium

The density. The nuclei lie on the z axis at ±R/2, with an assumed bond length R = 1.4 bohr standing for the equilibrium separation. Each carries a normalised Gaussian (2a/π)^(3/4) exp(−as²), where s is the distance from that nucleus and the exponent is assumed to be a = 0.4 bohr⁻². Their overlap is S = exp(−aR²/2). Let φ be their sum divided by √(2(1 + S)), and fix n = 2ρ with ρ = φ². The path is divided at μ = 0.5 bohr⁻¹. All numbers below belong to this model.

By the Gaussian product rule, ρ is a sum of three normalised Gaussians of exponent 2a. Their centres are Z_j = −R/2, 0, R/2, and their weights are f_j = 1/(2(1 + S)), S/(1 + S), 1/(2(1 + S)). The singlet determinant Φ with φ doubly occupied has kinetic energy ∫ |∇φ|² dr. This equals the von Weizsäcker lower bound ½ ∫ |∇√n|² dr, so Φ is a minimiser at zero interaction.

Wavefunctions of fixed density. For a wavenumber p > 0 define

C = ∫ ρ cos pz dr = exp(−p²/(8a)) [cos(pR/2) + S]/(1 + S),

together with D = √(1 − C²) and c_± = √((1 ± C)/2). The orbitals φ₊ = φ cos(pz/2)/c₊ and φ₋ = φ sin(pz/2)/c₋ are normalised, and they are orthogonal by parity. Take the singlet with spatial part

Ψ_p(r,r′) = c₊ φ₊(r) φ₊(r′) − c₋ φ₋(r) φ₋(r′).   (28)

Its density is 2c₊²φ₊² + 2c₋²φ₋² = 2ρ for every p, and it tends to Φ as p → 0. In the kinetic energy the mixed terms of the two gradients cancel:

⟨T̂⟩ = ∫ { |∇(φ cos(pz/2))|² + |∇(φ sin(pz/2))|² } dr = T_s + p²/4.   (29)

The model consists in narrowing the search (2) to this family, with Φ included as p = 0. The minimum is attained, since the energy is continuous in p and grows without bound. The proofs of (7) to (22) and of (24) to (27) use one and the same set of wavefunctions of the fixed density n for all interactions. These relations therefore hold within the family, with F_λ, F^μ and F read as the minima over it. Because the search is narrowed while T_s is unchanged, the model's E_c and E_c^(lr,μ) are upper bounds on those of the full search at this density.

The hole. Squaring (28) and using the double-angle formulas with c₊c₋ = D/2 gives the pair density 2ρ(r)ρ(r′)(1 + K), where

K = (cos pz − C)(cos pz′ − C)/D² − sin pz sin pz′/D.   (30)

By (13), n_x = −ρ(r′) and n_c = ρ(r′)K. The correlation hole integrates to zero by the definition of C and by parity, in agreement with (14).

The integrals needed in (18) are of the form

J(α,β) = ∫∫ ρ(r) ρ(r′) cos(αz + βz′) exp(−ν²u²) dr dr′.

For the pair of Gaussians j and k, the combinations z + z′ and z − z′ are independent normal variables of variance 1/(2a), with means M = Z_j + Z_k and m = Z_j − Z_k. The two transverse differences have the same variance and mean zero. For such a variable d with mean m, completing the square gives

⟨exp(iκd − ν²d²)⟩ = b^(−1/2) exp{ [iκm − κ²/(4a) − ν²m²]/b },   b = 1 + ν²/a.

Write αz + βz′ = ½(α + β)(z + z′) + ½(α − β)(z − z′). Multiplying the four averages, with ν = 0 in that over z + z′, and taking the real part yields

J(α,β) = b^(−3/2) Σ_jk f_j f_k exp{ −(α + β)²/(16a) − [(α − β)²/(16a) + ν²m²]/b } cos[ (α + β)M/2 + (α − β)m/(2b) ].   (31)

The product formulas for sines and cosines reduce the integral of ρ(r)ρ(r′)K exp(−ν²u²) to

G(ν,p) = [ ½J(p,−p) + ½J(p,p) − 2C J(p,0) + C² J(0,0) ]/D² − [ J(p,−p) − J(p,p) ]/(2D).   (32)

With p_ν the minimising wavenumber at parameter ν, the two parts of (18) are

U_x(ν) = −(2/√π) J(0,0),   U_c(ν) = (2/√π) G(ν,p_ν).   (33)

The energies. The substitution τ = ν/√(a + ν²) gives b^(−3/2) dν = √a dτ and ν²/b = aτ². The exchange integral becomes

E_x^(lr,μ) = −Σ_jk f_j f_k erf(√a τ_μ |m|)/|m|,   τ_μ = μ/√(a + μ²).   (34)

For m = 0 the quotient is read as its limit 2τ_μ√(a/π), and τ_μ = 1 gives E_x. Since n_x = −n(r′)/2, each Hartree energy is −2 times the corresponding exchange energy. From (27) and (29), the correlation energy by direct minimisation is

E_c^(lr,μ) = min_p { p²/4 + (2/√π) ∫_0^μ G(ν,p) dν },   (35)

and μ = ∞ gives E_c. In (35) the wavenumber is constant under the integral and the kinetic term appears explicitly. In the path integrals (27) the wavenumber follows ν through (33), and there is no kinetic term.

The minimisation gives the following values along the path, with ν and p_ν in bohr⁻¹ and U in hartree bohr. The first row is the value −N/√π required by the sum rule.

ν        p_ν        U_x        U_c
0        0        -1.1284        0
0.25        0.0158        -0.8799        -0.00126
0.50        0.0684        -0.5004        -0.00795
1.00        0.1467        -0.1483        -0.00812
2.00        0.1897        -0.0257        -0.00212

At the Coulomb end p_∞ = 0.208 bohr⁻¹, so the kinetic part of the correlation energy is p_∞²/4 = 0.01084 hartree. Equations (34) and (35) give the following energies in hartree, the short-range entries being the differences between the totals and the long-range entries.

Term        0 to μ        μ to ∞        Total
Hartree        0.86020        0.47142        1.33162
Exchange        -0.43010        -0.23571        -0.66581
Correlation        -0.00120        -0.01158        -0.01277
Exchange-correlation        -0.43130        -0.24729        -0.67858

Integrating U_c along the path instead, with a new minimisation at each quadrature point, gives -0.00120 hartree from 0 to μ and -0.01157 hartree from μ to ∞. On the linear path λ/u, the correlation part of (15) gives -0.01277 hartree for the total. Each of the three agrees with the direct value to within one part in a thousand.

After the short-range Hartree and exchange energies are subtracted, the bounds (19) place Ē_c^(sr,μ) between -0.01665 and -0.00575 hartree, and the tabulated value lies between them. The complement differs from the correlation energy of electrons interacting through erfc(μu)/u alone: that quantity follows from (35) with the integral taken from μ to ∞, and it has the smaller magnitude, with a value of -0.00666 hartree.

At μ = 0.5 bohr⁻¹ the short-range complement (24) of the model is Ē_xc^(sr,μ) = -0.2473 hartree. It contains 35 per cent of the exchange energy and 91 per cent of the correlation energy.